# Opposite Signs of Cubic Dielectric Response in a Quartic Landau Ferroelectric: test program

```python
"""
Result under test: for F = a P^2/2 + b P^4/4 - E P, with b > 0,
chi3 = -b/a^4 in the zero-field paraelectric phase (a > 0), and
chi3 = +b/(2 a^4) in a zero-field single-domain polar state (a < 0).
P is polarization, E is internal electric field, and chi_n is the coefficient
of E^n in P(E), without a factorial. Stiffness k1 is dE/dP.
Working units: P in uC/cm2, E in MV/cm; energy density is their product.
Taylor coefficients are found from solved equilibrium states by a contour
integral, independently of the algebraic series inversion.
Material inputs are rough typical values for a hafnium zirconium oxide film.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants
from scipy.optimize import brentq, minimize_scalar


def solve_state(field, applied, start):
    """Follow a chosen equilibrium branch by Newton iteration."""
    applied = np.asarray(applied)
    state = np.full(applied.shape, start, dtype=applied.dtype)
    slope = field.deriv()
    for _ in range(60):
        state = state - (field(state) - applied) / slope(state)
    assert np.max(np.abs(field(state) - applied)) < 1e-11
    return state


def taylor(field, start, centre=0.0, radius=0.1, points=32):
    """Return P0, chi1, chi2, chi3 about the chosen field."""
    offset = radius * np.exp(2j * np.pi * np.arange(points) / points)
    state = solve_state(field, centre + offset, start)
    return np.array([np.mean(state * offset ** (-n)).real for n in range(4)])


def close(actual, expected, tolerance=1e-7):
    assert np.isclose(actual, expected, rtol=tolerance, atol=0.0), (
        actual, expected)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# Rough typical film inputs and unit conversions
p0 = 20.0
relative_permittivity = 30.0
temperature, transition_temperature = 300.0, 600.0
film_nm = 10.0
probe = 0.2
breakdown = 4.0
field_si = 1e8
polarization_si = 1e-2
energy_si = field_si * polarization_si
eps0 = constants.epsilon_0 * field_si / polarization_si

# Calibrate the polar state and form its mirror paraelectric state
chi1_input = eps0 * (relative_permittivity - 1)
a_abs = 1 / (2 * chi1_input)
b = a_abs / p0**2
a0 = a_abs / (transition_temperature - temperature)
mirror_temperature = 2 * transition_temperature - temperature
polar_field = Polynomial([0, -a_abs, 0, b])
para_field = Polynomial([0, a0 * (mirror_temperature
                                - transition_temperature), 0, b])
energy = polar_field.integ()
minimum = minimize_scalar(energy, bounds=(5, 40), method="bounded",
                          options={"xatol": 1e-9})
close(minimum.x, p0, 1e-6)

polar = taylor(polar_field, p0)
para = taylor(para_field, 0.0)
close(polar[1], 1 / (2 * a_abs))
close(polar[2], -3 * b * p0 / (8 * a_abs**3))
close(polar[3], b / (2 * a_abs**4))
close(para[1], 1 / a_abs)
close(para[3], -b / a_abs**4)
assert abs(para[2]) < 1e-10
assert para[3] < 0 < polar[3]

# Separate the two causes of the polar third-order response
k1, k2, k3 = 2 * a_abs, 3 * b * p0, b
stiffening = taylor(Polynomial([0, k1, 0, k3]), 0.0)[3]
cascade = taylor(Polynomial([0, k1, k2]), 0.0)[3]
close(stiffening, -b / (16 * a_abs**4))
close(cascade, 9 * b / (16 * a_abs**4))
close(stiffening + cascade, polar[3])

# Bias dependence, including metastable and unstable states
for state in np.linspace(0.7, 1.5, 9) * p0:
    result = taylor(polar_field, state, polar_field(state), radius=0.03)[3]
    stiffness = -a_abs + 3 * b * state**2
    formula = b * (15 * b * state**2 + a_abs) / stiffness**5
    # Division by the small contour radius cubed amplifies roundoff.
    close(result, formula, 1e-4)
    assert result > 0
unstable_chi3 = taylor(polar_field, 0.0)[3]
close(unstable_chi3, -b / a_abs**4)


def biased_para_chi3(state):
    return taylor(para_field, state, para_field(state))[3]


sign_p = brentq(biased_para_chi3, 0.1 * p0, 0.5 * p0)
sign_e = para_field(sign_p)
close(sign_p, np.sqrt(a_abs / (15 * b)), 1e-6)
close(sign_e, 16 * a_abs * sign_p / 15, 1e-6)
assert biased_para_chi3(0.9 * sign_p) < 0
assert biased_para_chi3(1.1 * sign_p) > 0

# Opposite frozen domains cancel only the even response
down = taylor(polar_field, -p0)
assert abs(polar[2] + down[2]) < 1e-10
close((polar[3] + down[3]) / 2, polar[3])

# Harmonics and permittivity changes from solved states
phase = 2 * np.pi * np.arange(128) / 128


def third_harmonic(field, start, amplitude):
    states = solve_state(field, amplitude * np.cos(phase), start)
    return 2 * np.mean(states * np.cos(3 * phase))


for field, start, response in ((polar_field, p0, polar[3]),
                               (para_field, 0.0, para[3])):
    close(third_harmonic(field, start, 0.02), response * 0.02**3 / 4, 3e-3)
    small_states = solve_state(field, np.array([-0.02, 0.02]), start)
    mean_chi = np.mean(1 / field.deriv()(small_states))
    base_chi = 1 / field.deriv()(start)
    close(mean_chi - base_chi, 3 * response * 0.02**2, 3e-3)
harmonic_polar = third_harmonic(polar_field, p0, probe)
harmonic_para = third_harmonic(para_field, 0.0, probe)
probe_states = solve_state(polar_field, np.array([-probe, probe]), p0)
probe_shifts = probe_states - p0
series_shifts = np.array([sum(polar[n] * e**n for n in range(1, 4))
                          for e in (-probe, probe)])
series_error = np.max(np.abs(series_shifts / probe_shifts - 1))
assert series_error < 0.01
probe_chi = 1 / polar_field.deriv()(probe_states)
mean_chi_change = np.mean(probe_chi) - polar[1]
assert mean_chi_change > 0 and probe_chi[1] < polar[1]

# Sixth-order energy at fixed remanence and linear susceptibility
sextic_ratios = []
for share in (0.0, -1.0):
    beta = share * k1
    gamma = (k1 - 2 * beta) / 4
    quartic, sextic = beta / p0**2, gamma / p0**4
    sixth_field = Polynomial([0, -beta - gamma, 0, quartic, 0, sextic])
    result = taylor(sixth_field, p0)[3]
    formula = (16 * p0**2 * ((quartic + 3 * sextic * p0**2)**2
               + (sextic * p0**2)**2) / k1**5)
    close(result, formula)
    assert result > 0
    sextic_ratios.append(result / polar[3])
coexistence_energy = sixth_field.integ()
assert abs(coexistence_energy(p0) - coexistence_energy(0)) < 1e-10
first_order_para = taylor(sixth_field, 0.0)[3]
close(first_order_para, -quartic / sixth_field.coef[1]**4)
assert first_order_para > 0

# Interfacial layer: solve voltage division and displacement continuity
layer_nm, layer_permittivity = 0.5, 30.0
effective_nm = film_nm + layer_nm / layer_permittivity
layer_field = (eps0 * polar_field + Polynomial([0, 1])) / (
    eps0 * layer_permittivity)
applied_field = (film_nm * polar_field + layer_nm * layer_field) / effective_nm
depolarization = layer_nm / (eps0 * layer_permittivity * effective_nm)
layer_chi3 = taylor(applied_field, p0)[3]
close(layer_chi3, b / (2 * (a_abs - depolarization)**4))
layer_ratio = layer_chi3 / polar[3]

# Linear background polarization changes the calibration
background_permittivity = 5.0
landau_chi1 = eps0 * (relative_permittivity - background_permittivity)
background_a = 1 / (2 * landau_chi1)
background_field = Polynomial([0, -background_a, 0, background_a / p0**2])
background_ratio = taylor(background_field, p0)[3] / polar[3]
close(background_ratio, (landau_chi1 / chi1_input)**3)

# Noninteracting grains with axes spread over a hemisphere; each grain has the
# input remanence and susceptibility along its axis and no transverse response
nodes, weights = np.polynomial.legendre.leggauss(8)
cosines = (nodes + 1) / 2
grain_values = [u * taylor(polar_field / u, p0)[3] for u in cosines]
grain_ratio = np.dot(weights / 2, grain_values) / polar[3]
close(grain_ratio, 1 / 5, 1e-6)

# Raised operating temperature with b fixed
use_temperature = 358.0
use_a = a0 * (use_temperature - transition_temperature)
use_field = Polynomial([0, use_a, 0, b])
use_ratio = taylor(use_field, np.sqrt(-use_a / b))[3] / polar[3]
close(use_ratio, ((transition_temperature - temperature)
                 / (transition_temperature - use_temperature))**4)

# Thermal fluctuations of one uniformly polarized cubic grain
grain_nm = 10.0
thermal_density = (constants.k * temperature
                   / ((grain_nm * 1e-9)**3 * energy_si))
samples = np.linspace(p0 - 1, p0 + 1, 20001)
boltzmann = np.exp(-(energy(samples) - energy(p0)) / thermal_density)
mean_p = np.average(samples, weights=boltzmann)
variance = np.average((samples - mean_p)**2, weights=boltzmann)
close(variance, thermal_density * polar[1], 1e-3)

# Intrinsic switching limit, energy barrier and leakage scale
limit = minimize_scalar(polar_field, bounds=(0, p0), method="bounded",
                        options={"xatol": 1e-9})
coercive = -limit.fun
close(coercive, 2 * a_abs * p0 / (3 * np.sqrt(3)))
barrier = energy(0) - energy(p0)
close(barrier, a_abs * p0**2 / 4)
barrier_ev_nm3 = barrier * energy_si * 1e-27 / constants.e
leakage_current = 1e-8
frequency = 1000.0
leakage_charge = leakage_current * 1e6 / (2 * np.pi * frequency)
chi3_conversion = polarization_si / field_si**3 / constants.epsilon_0

show("Input remanent polarization (rough)", p0, "uC/cm2")
show("Input relative permittivity (rough)", relative_permittivity)
show("Input film thickness", film_nm, "nm")
show("Input temperature", temperature, "K")
show("Input transition temperature (rough)", transition_temperature, "K")
show("Mirror paraelectric temperature", mirror_temperature, "K")
show("Absolute quadratic coefficient |a|", a_abs, "(MV/cm)/(uC/cm2)")
show("Quartic coefficient b", b, "(MV/cm)/(uC/cm2)^3")
show("Polar chi1", polar[1], "(uC/cm2)/(MV/cm)")
show("Paraelectric chi1", para[1], "(uC/cm2)/(MV/cm)")
show("Polar chi2", polar[2], "(uC/cm2)/(MV/cm)^2")
show("Polar chi3", polar[3], "(uC/cm2)/(MV/cm)^3")
show("Paraelectric chi3", para[3], "(uC/cm2)/(MV/cm)^3")
show("Polar chi3/epsilon0", polar[3] * chi3_conversion, "m2/V2")
show("Paraelectric chi3/epsilon0", para[3] * chi3_conversion, "m2/V2")
show("Paraelectric/polar chi3 ratio", para[3] / polar[3])
show("Polar stiffening part", stiffening, "(uC/cm2)/(MV/cm)^3")
show("Polar cascade part", cascade, "(uC/cm2)/(MV/cm)^3")
show("Paraelectric sign-change polarization", sign_p, "uC/cm2")
show("Paraelectric sign-change field", sign_e, "MV/cm")
show("Probe amplitude", probe, "MV/cm")
show("Solved polarization shift at -probe", probe_shifts[0], "uC/cm2")
show("Solved polarization shift at +probe", probe_shifts[1], "uC/cm2")
show("Cubic-series shift at -probe", series_shifts[0], "uC/cm2")
show("Cubic-series shift at +probe", series_shifts[1], "uC/cm2")
show("Largest cubic-series relative error", 100 * series_error, "%")
show("Polar third harmonic", harmonic_polar, "uC/cm2")
show("Polar leading third harmonic", polar[3] * probe**3 / 4, "uC/cm2")
show("Paraelectric third harmonic", harmonic_para, "uC/cm2")
show("Polar dP/dE at +probe", probe_chi[1], "(uC/cm2)/(MV/cm)")
show("Polar mean dP/dE change", mean_chi_change, "(uC/cm2)/(MV/cm)")
show("Intrinsic coercive field", coercive, "MV/cm")
show("Uniform switching barrier density", barrier_ev_nm3, "eV/nm3")
show("Breakdown field (rough)", breakdown, "MV/cm")
show("Coercive/breakdown field ratio", coercive / breakdown)
show("Sign-change/breakdown field ratio", sign_e / breakdown)
show("Sextic zero-quartic chi3 factor", sextic_ratios[0])
show("Sextic coexistence chi3 factor", sextic_ratios[1])
show("First-order paraelectric chi3", first_order_para,
     "(uC/cm2)/(MV/cm)^3")
show("Interfacial layer thickness (assumed)", layer_nm, "nm")
show("Interfacial relative permittivity (assumed)", layer_permittivity)
show("Interfacial-layer chi3 factor", layer_ratio)
show("Background relative permittivity (rough)", background_permittivity)
show("Background-calibration chi3 factor", background_ratio)
show("Random-axis chi3 factor", grain_ratio)
show("Raised operating temperature", use_temperature, "K")
show("Raised-temperature chi3 factor", use_ratio)
show("Thermal grain edge", grain_nm, "nm")
show("Thermal polarization fluctuation", np.sqrt(variance), "uC/cm2")
show("Leakage current density (rough)", leakage_current, "A/cm2")
show("Probe frequency", frequency, "Hz")
show("Leakage charge scale", leakage_charge, "uC/cm2")
show("Drive-frequency leakage charge/polar third harmonic", leakage_charge / harmonic_polar)
print("all assertions hold")
```

Printed output:

```
Input remanent polarization (rough): 20 uC/cm2
Input relative permittivity (rough): 30
Input film thickness: 10 nm
Input temperature: 300 K
Input transition temperature (rough): 600 K
Mirror paraelectric temperature: 900 K
Absolute quadratic coefficient |a|: 0.19473 (MV/cm)/(uC/cm2)
Quartic coefficient b: 0.00048681 (MV/cm)/(uC/cm2)^3
Polar chi1: 2.5677 (uC/cm2)/(MV/cm)
Paraelectric chi1: 5.1354 (uC/cm2)/(MV/cm)
Polar chi2: -0.49449 (uC/cm2)/(MV/cm)^2
Polar chi3: 0.16929 (uC/cm2)/(MV/cm)^3
Paraelectric chi3: -0.33859 (uC/cm2)/(MV/cm)^3
Polar chi3/epsilon0: 1.912e-16 m2/V2
Paraelectric chi3/epsilon0: -3.824e-16 m2/V2
Paraelectric/polar chi3 ratio: -2
Polar stiffening part: -0.021162 (uC/cm2)/(MV/cm)^3
Polar cascade part: 0.19046 (uC/cm2)/(MV/cm)^3
Paraelectric sign-change polarization: 5.164 uC/cm2
Paraelectric sign-change field: 1.0726 MV/cm
Probe amplitude: 0.2 MV/cm
Solved polarization shift at -probe: -0.5348 uC/cm2
Solved polarization shift at +probe: 0.49501 uC/cm2
Cubic-series shift at -probe: -0.53468 uC/cm2
Cubic-series shift at +probe: 0.49512 uC/cm2
Largest cubic-series relative error: 0.023565 %
Polar third harmonic: 0.00034197 uC/cm2
Polar leading third harmonic: 0.00033859 uC/cm2
Paraelectric third harmonic: -0.00067055 uC/cm2
Polar dP/dE at +probe: 2.3882 (uC/cm2)/(MV/cm)
Polar mean dP/dE change: 0.020587 (uC/cm2)/(MV/cm)
Intrinsic coercive field: 1.499 MV/cm
Uniform switching barrier density: 0.12154 eV/nm3
Breakdown field (rough): 4 MV/cm
Coercive/breakdown field ratio: 0.37475
Sign-change/breakdown field ratio: 0.26815
Sextic zero-quartic chi3 factor: 2.5
Sextic coexistence chi3 factor: 8.5
First-order paraelectric chi3: 10.835 (uC/cm2)/(MV/cm)^3
Interfacial layer thickness (assumed): 0.5 nm
Interfacial relative permittivity (assumed): 30
Interfacial-layer chi3 factor: 1.5007
Background relative permittivity (rough): 5
Background-calibration chi3 factor: 0.64066
Random-axis chi3 factor: 0.2
Raised operating temperature: 358 K
Raised-temperature chi3 factor: 2.3617
Thermal grain edge: 10 nm
Thermal polarization fluctuation: 0.10314 uC/cm2
Leakage current density (rough): 1e-08 A/cm2
Probe frequency: 1000 Hz
Leakage charge scale: 1.5915e-06 uC/cm2
Drive-frequency leakage charge/polar third harmonic: 0.004654
all assertions hold
```
